# Interfacial excess free energy and its chemical-potential slope in strained cells: test program

```python
"""Interfacial excess free energy of a strained oxide MO2 on silicon.

Result under test:
  gamma = [E - n_Si g_Si - n_M g_ox - (N_O - 2 N_M) mu_O] / (2 A)
is independent of cell thickness if g_Si and g_ox are bulk energies at the
in-plane strain of the cell, and at fixed temperature and strain
  d gamma / d mu_O = -(interfacial oxygen excess per area).
E: energy of a periodic cell with two equal interfaces, each of area A;
N_O, N_M: atoms in the cell; mu_O: oxygen chemical potential.
Energies in eV (free atoms = 0), lengths in nm. Model pair potentials with
round parameters, roughly in the regime of HfO2 on Si(001).
"""
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

KB = const.k / const.e                      # eV/K
TO_J_M2 = const.e * 1e18                    # eV/nm2 -> J/m2
A_SI, A_OX = 0.5431, 0.510                  # cubic lattice constants
HALF_O2 = -2.6                              # energy of O in O2, rough
ADHESION = {0: 4.6, 1: 7.2, 2: 9.0}         # depth per cell, by O count
# each potential: Morse depth, Morse steepness, rest length, spring stiffness
POT = {
    "SiSi": (2.3, 14.0, np.sqrt(3) / 4 * A_SI, 0.0),
    "SiSi2": (0.0, 0.0, A_SI / np.sqrt(2), 100.0),
    "MO": (2.9, 12.0, np.sqrt(3) / 4 * A_OX, 0.0),
    "MM": (0.0, 0.0, A_OX / np.sqrt(2), 300.0),
    "OO": (0.0, 0.0, A_OX / 2, 300.0),
    "reach": (0.0, 0.0, 0.32, 50.0),        # second planes across interface
}


def pair(r, par):
    """Energy, first and second derivative of a pair potential."""
    depth, steep, rest, stiff = np.asarray(par, float).T
    e = np.exp(-steep * (r - rest))
    energy = depth * ((1 - e)**2 - 1) + 0.5 * stiff * (r - rest)**2
    slope = 2 * depth * steep * e * (1 - e) + stiff * (r - rest)
    curve = 2 * depth * steep**2 * e * (2 * e - 1) + stiff
    return energy, slope, curve


# ---- bulk crystals from three-dimensional neighbour sums
FCC = np.array([(0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)])


def neighbour_table(sites, shells, a0):
    vectors, pars = [], []
    for s, t in product(sites, sites):
        for u, v in product(sites[s], sites[t]):
            for cell in product((-1, 0, 1), repeat=3):
                d = v + np.array(cell) - u
                for name in shells.get((s, t), ()):
                    if abs(np.linalg.norm(d) * a0 - POT[name][2]) < 1e-6:
                        vectors.append(d)
                        pars.append(POT[name])
    return np.array(vectors), np.array(pars)


SI_TABLE = neighbour_table({"Si": np.vstack([FCC, FCC + .25])},
                           {("Si", "Si"): ("SiSi", "SiSi2")}, A_SI)
OX_TABLE = neighbour_table(
    {"M": FCC, "O": np.vstack([FCC + .25, (FCC + .75) % 1])},
    {("M", "O"): ("MO",), ("O", "M"): ("MO",),
     ("M", "M"): ("MM",), ("O", "O"): ("OO",)}, A_OX)


def bulk(a, table, units, a0):
    """Energy per formula unit at in-plane constant a, and relaxed height c."""
    vectors, pars = table

    def energy(c):
        r = np.linalg.norm(vectors * np.array([a, a, c]), axis=1)
        return 0.5 * pair(r, pars)[0].sum() / units
    best = minimize_scalar(energy, bounds=(0.8 * a0, 1.2 * a0),
                           method="bounded", options={"xatol": 1e-10})
    return best.fun, best.x


def g_si(a):
    return bulk(a, SI_TABLE, 8, A_SI)[0]


def g_ox(a):
    return bulk(a, OX_TABLE, 4, A_OX)[0]


# ---- periodic cell: planes of atoms whose spacings are relaxed
def relaxed_cell(a, n_si, n_m, x):
    """Cell energy and oxygen count; x = O atoms in each interface plane."""
    edge = [("O", x)] if x else []
    film = [("M", 1)] + [("O", 2), ("M", 1)] * (n_m - 1)
    planes = [("Si", 1)] * n_si + edge + film + edge
    n = len(planes)
    glue = (ADHESION[x], 15.0, 0.20, 0.0)
    terms, gaps, flat = [], np.zeros(n), 0.0
    for i, (s, cs) in enumerate(planes):
        if s == "O":
            flat += (4 if cs == 2 else 0) * pair(a / 2, POT["OO"])[0]
        else:
            name = "SiSi2" if s == "Si" else "MM"
            flat += 2 * pair(a / np.sqrt(2), POT[name])[0]
        t, ct = planes[(i + 1) % n]
        if s == t == "Si":
            gaps[i] = A_SI / 4
            terms.append((i, 1, 2, a / np.sqrt(8), POT["SiSi"]))
        elif "Si" in (s, t):
            gaps[i] = 0.20
            terms.append((i, 1, 1, 0.0, glue))
        else:
            gaps[i] = 0.12
            oxygen = cs if s == "O" else ct
            terms.append((i, 1, 2 * oxygen, a / np.sqrt(8), POT["MO"]))
        t, ct = planes[(i + 2) % n]
        if s == t == "Si":
            terms.append((i, 2, 4, a / 2, POT["SiSi2"]))
        elif s == t == "M":
            terms.append((i, 2, 4, a / 2, POT["MM"]))
        elif s == t == "O":
            terms.append((i, 2, min(cs, ct), 0.0, POT["OO"]))
        elif "Si" in (s, t):
            terms.append((i, 2, 1, 0.0, POT["reach"]))
    span = np.zeros((len(terms), n))
    for row, term in enumerate(terms):
        for k in range(term[1]):
            span[row, (term[0] + k) % n] = 1
    mult = np.array([t[2] for t in terms], float)
    side = np.array([t[3] for t in terms])
    pars = np.array([t[4] for t in terms])
    for _ in range(80):                     # Newton relaxation
        z = span @ gaps
        r = np.hypot(side, z)
        e, s1, s2 = pair(r, pars)
        grad = span.T @ (mult * s1 * z / r)
        stiff = mult * (s2 * z**2 / r**2 + s1 * side**2 / r**3)
        hess = span.T @ (stiff[:, None] * span)
        if np.abs(grad).max() < 1e-9:
            break
        step = np.linalg.solve(hess, -grad)
        gaps = gaps + step * min(1.0, 0.02 / np.abs(step).max())
    assert np.abs(grad).max() < 1e-8
    assert np.linalg.eigvalsh(hess).min() > 0
    n_o = sum(c for s, c in planes if s == "O")
    return flat + (mult * e).sum(), n_o


def interface_part(a, n_si, n_m, x, oxide_energy=None):
    """Energy left per interface cell, and oxygen excess per interface cell."""
    energy, n_o = relaxed_cell(a, n_si, n_m, x)
    g = g_ox(a) if oxide_energy is None else oxide_energy
    return (energy - n_si * g_si(a) - n_m * g) / 2, (n_o - 2 * n_m) / 2


area = A_SI**2 / 2
strain = A_SI / A_OX - 1
g_relaxed, g_strained = g_ox(A_OX), g_ox(A_SI)
strain_energy = g_strained - g_relaxed
small = 0.001
modulus = (g_ox(A_OX * (1 + small)) + g_ox(A_OX * (1 - small))
           - 2 * g_relaxed) / (2 * small**2 * A_OX**3 / 4)
harmonic = modulus * strain**2 * A_OX**3 / 4
height = bulk(A_SI, OX_TABLE, 4, A_OX)[1]
print(f"in-plane strain of oxide: {100*strain:.2f} %")
print(f"interface cell area A: {area:.4f} nm2")
print(f"oxide bulk energy, relaxed: {g_relaxed:.4f} eV per MO2")
print(f"oxide bulk energy, strained: {g_strained:.4f} eV per MO2")
print(f"oxide strain energy: {strain_energy:.4f} eV per MO2")
print(f"silicon bulk energy: {g_si(A_SI):.4f} eV per atom")
print(f"oxide biaxial modulus: {modulus*const.e*1e18:.0f} GPa")
print(f"harmonic estimate of strain energy: {harmonic:.4f} eV per MO2")

# ---- thickness test, at silicon's lattice constant and with both strained
for a in (A_SI, 0.530):
    for x in (0, 1, 2):
        ref = interface_part(a, 12, 8, x)[0]
        for n_si, n_m in ((12, 12), (16, 8)):
            other = interface_part(a, n_si, n_m, x)[0]
            assert abs(other - ref) / (a**2 / 2) < 1e-5
assert g_si(0.530) - g_si(A_SI) > 1e-3      # silicon really is strained there
print("stoichiometric interface, gamma by oxide layers (eV/nm2):")
drift = []
for n_m in (4, 8, 12):
    good = interface_part(A_SI, 12, n_m, 1)[0] / area
    bad = interface_part(A_SI, 12, n_m, 1, g_relaxed)[0] / area
    drift.append(bad)
    print(f"  {n_m} layers: strained ref {good:.4f}, relaxed ref {bad:.4f}")
assert drift[2] - drift[1] > 1.0
print(f"shift per misassigned MO2 unit: {strain_energy/(2*area):.3f} eV/nm2")

# ---- three terminations
parts = [interface_part(A_SI, 12, 12, x) for x in (0, 1, 2)]
e_x = np.array([p[0] for p in parts])
n_x = np.array([p[1] for p in parts])
cross_poor = e_x[1] - e_x[0] - HALF_O2
cross_rich = e_x[2] - e_x[1] - HALF_O2
H_OXIDE, H_SIO2, H_SILICIDE = -12.0, -9.4, -2.3   # rough formation energies
rich_limit = H_SIO2 / 2
poor_limit = (H_OXIDE - H_SILICIDE) / 2
print(f"energy of O in O2 (rough input): {HALF_O2:.1f} eV")
for x in (0, 1, 2):
    print(f"O count {x}: excess {n_x[x]:+.0f} per cell = "
          f"{n_x[x]/area:+.3f} per nm2, energy part {e_x[x]:.4f} eV")
for dmu in (-6.0, -5.3, -4.8):
    g = (e_x - n_x * (HALF_O2 + dmu)) / area
    print(f"dmu_O {dmu:.1f} eV: gamma(0,1,2) = "
          f"{g[0]:.3f}, {g[1]:.3f}, {g[2]:.3f} eV/nm2")
print(f"gamma stoichiometric: {e_x[1]/area*TO_J_M2:.3f} J/m2")
print(f"crossing 0/1 at dmu_O = {cross_poor:.3f} eV")
print(f"crossing 1/2 at dmu_O = {cross_rich:.3f} eV")
print(f"rough formation energies MO2, SiO2, MSi2: "
      f"{H_OXIDE:.0f}, {H_SIO2:.1f}, {H_SILICIDE:.1f} eV")
print(f"rough limits of dmu_O, unstrained bulk phases, no silicate or thermal terms: {poor_limit:.2f} to {rich_limit:.2f} eV")

# ---- open interface: periodic row of cells exchanging oxygen
CELLS, COUPLING, TEMP = 8, 0.05, 1000.0
WAYS = np.array([1.0, 2.0, 1.0])            # placements of 0, 1, 2 O atoms


def gamma_open(temp, mu):
    """Free energy per area from the transfer matrix."""
    weight = WAYS * np.exp(-(e_x - n_x * mu) / (KB * temp))
    matrix = np.sqrt(np.outer(weight, weight)) * np.exp(
        -COUPLING * np.outer(n_x, n_x) / (KB * temp))
    total = np.trace(np.linalg.matrix_power(matrix, CELLS))
    return -KB * temp * np.log(total) / (CELLS * area)


mu0 = HALF_O2 + cross_rich
states = np.array(list(product(range(3), repeat=CELLS)))
excess = n_x[states]
count = excess.sum(axis=1)
energy = e_x[states].sum(axis=1) + COUPLING * (
    excess * np.roll(excess, 1, axis=1)).sum(axis=1)
ways = WAYS[states].prod(axis=1)
log_w = np.log(ways) - (energy - mu0 * count) / (KB * TEMP)
prob = np.exp(log_w - log_w.max())
prob /= prob.sum()
mean = prob @ count
variance = prob @ (count - mean)**2
entropy = -KB * (prob @ np.log(prob / ways)) / (CELLS * area)
Gamma = mean / (CELLS * area)

h = 1e-4
slope = (gamma_open(TEMP, mu0 + h) - gamma_open(TEMP, mu0 - h)) / (2 * h)
assert abs(slope + Gamma) < 1e-4 * abs(Gamma)
h = 1e-3
curvature = (gamma_open(TEMP, mu0 + h) + gamma_open(TEMP, mu0 - h)
             - 2 * gamma_open(TEMP, mu0)) / h**2
curve_formula = -variance / (KB * TEMP * CELLS * area)
assert abs(curvature / curve_formula - 1) < 2e-3
dt = 0.1
heat_slope = (gamma_open(TEMP + dt, mu0)
              - gamma_open(TEMP - dt, mu0)) / (2 * dt)
assert abs(heat_slope / -entropy - 1) < 1e-4


# ---- oxygen gas: ideal O2, rough rotational and vibrational temperatures
def log_p_scale(temp):
    mass = 2 * 15.999 * const.atomic_mass
    wave = const.h / np.sqrt(2 * np.pi * mass * const.k * temp)
    inner = 3 * temp / (2 * 2.08) / (1 - np.exp(-2270 / temp))
    return np.log(const.k * temp / wave**3 * inner)


def dmu_gas(temp, log_p):
    return 0.5 * KB * temp * (log_p - log_p_scale(temp))


log_p = 2 * cross_rich / (KB * TEMP) + log_p_scale(TEMP)
mu_hi = HALF_O2 + dmu_gas(TEMP + dt, log_p)
mu_lo = HALF_O2 + dmu_gas(TEMP - dt, log_p)
isobar = (gamma_open(TEMP + dt, mu_hi)
          - gamma_open(TEMP - dt, mu_lo)) / (mu_hi - mu_lo)
dmu_dt = (mu_hi - mu_lo) / (2 * dt)
assert abs(isobar - (-Gamma - entropy / dmu_dt)) < 1e-4 * abs(Gamma)
print(f"open row: {CELLS} cells, {TEMP:.0f} K, coupling {COUPLING} eV, "
      f"at the 1/2 crossing")
print(f"gamma open: {gamma_open(TEMP, mu0):.4f} eV/nm2, "
      f"single line: {e_x[1]/area:.4f} eV/nm2")
print(f"slope from transfer matrix: {slope:.5f} per nm2")
print(f"excess from enumeration: {Gamma:.5f} per nm2")
print(f"curvature: {curvature:.3f}, from variance: {curve_formula:.3f} "
      f"per eV nm2")
print(f"configurational excess entropy: {entropy:.3e} eV/(K nm2)")
print(f"dmu_O/dT at fixed pressure: {dmu_dt:.3e} eV/K")
print(f"slope along isobar: {isobar:.5f} per nm2")
print(f"O2 pressure at the crossing: {np.exp(log_p)/const.torr:.1e} Torr")
process = dmu_gas(TEMP, np.log(1e-6 * const.torr))
print(f"dmu_O at 1e-6 Torr and {TEMP:.0f} K: {process:.2f} eV")

# ---- sizes of neglected effects
quantum = 0.060                             # rough oxygen vibration quantum
f_vib = 3 * KB * TEMP * np.log(2 * np.sinh(quantum / (2 * KB * TEMP)))
print(f"vibration of one O per cell (60 meV modes): {f_vib/area:.2f} eV/nm2")
vacancy_cost = 6.5 + cross_rich             # rough cost against O2, shifted
vacancies = 8 / (A_SI**2 * height) * 3.0 * np.exp(-vacancy_cost / (KB * TEMP))
print(f"neutral vacancies in 3 nm oxide at the crossing (6.5 eV rough, before mu_O shift): {vacancies:.1e} per nm2")
charge = 1e13 * 1e-14                       # 1e13 per cm2 in nm-2
print(f"1e13 cm-2 charges, 1 eV Fermi shift: {charge*1.0:.2f} eV/nm2")
per_nm = strain_energy / (area * height / 2)
print(f"strain energy per nm of oxide: {per_nm:.2f} eV/nm2")
print(f"oxide thickness whose strain energy equals gamma: "
      f"{e_x[1]/area/per_nm:.2f} nm")
print("all good")
```

Running it gives:

```
in-plane strain of oxide: 6.49 %
interface cell area A: 0.1475 nm2
oxide bulk energy, relaxed: -23.2000 eV per MO2
oxide bulk energy, strained: -22.7048 eV per MO2
oxide strain energy: 0.4952 eV per MO2
silicon bulk energy: -4.6000 eV per atom
oxide biaxial modulus: 559 GPa
harmonic estimate of strain energy: 0.4870 eV per MO2
stoichiometric interface, gamma by oxide layers (eV/nm2):
  4 layers: strained ref 5.1102, relaxed ref 11.8256
  8 layers: strained ref 5.1100, relaxed ref 18.5409
  12 layers: strained ref 5.1100, relaxed ref 25.2563
shift per misassigned MO2 unit: 1.679 eV/nm2
energy of O in O2 (rough input): -2.6 eV
O count 0: excess -1 per cell = -6.781 per nm2, energy part 9.0659 eV
O count 1: excess +0 per cell = +0.000 per nm2, energy part 0.7536 eV
O count 2: excess +1 per cell = +6.781 per nm2, energy part -6.6129 eV
dmu_O -6.0 eV: gamma(0,1,2) = 3.159, 5.110, 13.474 eV/nm2
dmu_O -5.3 eV: gamma(0,1,2) = 7.905, 5.110, 8.728 eV/nm2
dmu_O -4.8 eV: gamma(0,1,2) = 11.296, 5.110, 5.337 eV/nm2
gamma stoichiometric: 0.819 J/m2
crossing 0/1 at dmu_O = -5.712 eV
crossing 1/2 at dmu_O = -4.766 eV
rough formation energies MO2, SiO2, MSi2: -12, -9.4, -2.3 eV
rough limits of dmu_O, unstrained bulk phases, no silicate or thermal terms: -4.85 to -4.70 eV
open row: 8 cells, 1000 K, coupling 0.05 eV, at the 1/2 crossing
gamma open: 4.4946 eV/nm2, single line: 5.1100 eV/nm2
slope from transfer matrix: -1.85187 per nm2
excess from enumeration: 1.85187 per nm2
curvature: -12.599, from variance: -12.599 per eV nm2
configurational excess entropy: 6.336e-04 eV/(K nm2)
dmu_O/dT at fixed pressure: -4.929e-03 eV/K
slope along isobar: -1.72332 per nm2
O2 pressure at the crossing: 8.1e-35 Torr
dmu_O at 1e-6 Torr and 1000 K: -1.98 eV
vibration of one O per cell (60 meV modes): -0.60 eV/nm2
neutral vacancies in 3 nm oxide at the crossing (6.5 eV rough, before mu_O shift): 3.1e-07 per nm2
1e13 cm-2 charges, 1 eV Fermi shift: 0.10 eV/nm2
strain energy per nm of oxide: 14.04 eV/nm2
oxide thickness whose strain energy equals gamma: 0.36 nm
all good
```
